\section{Apparent activation energy of a reaction through an intermediate}

\subsection{Scheme, conventions and result}

A dilute gas of number density $n$ meets a semiconductor surface. A molecule is first trapped in a weakly bound, mobile state, the precursor. It then either returns to the gas or reacts with the surface to form a chemisorbed product:
\begin{equation}
\text{gas} \; \underset{k_{-1}}{\overset{k_1}{\rightleftharpoons}} \; \text{precursor} \; \xrightarrow{\;k_2\;} \; \text{chemisorbed product}.
\label{scheme}
\end{equation}
Let $\sigma$ be the number of precursor molecules per unit area. The arrival rate per area is $k_1 n$, so $k_1$ has the dimension of a velocity, while $k_{-1}$ and $k_2$ are first-order rate constants. The premises are these. The gas density is held constant. The pressure is low enough that the three coefficients do not depend on $\sigma$ or on the amount of product. The product does not return to the precursor state. The precursor is thermalised, so that $k_{-1}$ and $k_2$ are functions of temperature alone. Gas and surface share one temperature $T$ unless stated otherwise.

The precursor balance is
\begin{equation}
\frac{d\sigma}{dt} = k_1 n - (k_{-1}+k_2)\,\sigma .
\label{balance}
\end{equation}
Its solution approaches a constant value as $e^{-(k_{-1}+k_2)t}$. Once this transient has decayed, the rate of chemisorption per area is $r = k_2\sigma = k n$, which defines the apparent rate constant $k$.

Write $\beta = 1/(k_B T)$. The activation energy of any rate constant is defined locally, by the slope of its Arrhenius plot:
\begin{equation}
E_i = k_B T^2\,\frac{d\ln k_i}{dT} = -\frac{d\ln k_i}{d\beta},
\qquad
E_a = -\frac{d\ln k}{d\beta}.
\label{def}
\end{equation}
All energies are per molecule. The $E_i$ may themselves depend on temperature, and they need not equal barrier heights. The result to be proved is
\begin{equation}
E_a = E_1 + f\,(E_2 - E_{-1}),
\qquad
f = \frac{k_{-1}}{k_{-1}+k_2}.
\label{result}
\end{equation}
The number $f$ is the probability that a trapped molecule returns to the gas, because the two exits from the precursor state compete with rates $k_{-1}$ and $k_2$.

\subsection{First derivation: elimination and logarithmic differentiation}

Setting the left side of \eqref{balance} to zero gives
\begin{equation}
\sigma = \frac{k_1 n}{k_{-1}+k_2},
\qquad
k = \frac{k_2\sigma}{n} = \frac{k_1k_2}{k_{-1}+k_2}.
\label{k}
\end{equation}
The logarithm separates the factors:
\begin{equation}
\ln k = \ln k_1 + \ln k_2 - \ln(k_{-1}+k_2).
\end{equation}
By \eqref{def}, each rate constant obeys $dk_i/d\beta = -E_i k_i$. The derivative of the last logarithm is therefore
\begin{equation}
-\frac{d}{d\beta}\ln(k_{-1}+k_2)
= \frac{k_{-1}E_{-1}+k_2E_2}{k_{-1}+k_2}
= fE_{-1} + (1-f)E_2 .
\label{sumder}
\end{equation}
A sum of rate constants thus has the average of their activation energies, weighted by their shares of the sum. Since this sum stands in the denominator of $k$, its activation energy is subtracted:
\begin{equation}
E_a = E_1 + E_2 - fE_{-1} - (1-f)E_2
= E_1 + f\,(E_2-E_{-1}).
\end{equation}
This is \eqref{result}.

The same calculation shows where the shift from $E_1$ originates. From $f/(1-f) = k_{-1}/k_2$ it follows that
\begin{equation}
\frac{df}{d\beta} = f(1-f)\,(E_2-E_{-1}).
\label{df}
\end{equation}
Since $k = k_1(1-f)$, one has $E_a = E_1 + (1-f)^{-1}\,df/d\beta$, and \eqref{df} turns this into \eqref{result} again. In this form the whole shift comes from the change of the return probability with temperature.

\subsection{Second derivation: a minimum principle}

The second route obtains $k$ as the minimum of a quadratic function and differentiates that minimum. It needs neither the closed form \eqref{k} nor the derivative of $f$.

Define the kinetic ratio $K$ and the reduced precursor density $x$ by
\begin{equation}
K = \frac{k_1}{k_{-1}},
\qquad
x = \frac{\sigma}{Kn}.
\end{equation}
If reaction were switched off, the steady state would have $x=1$. With reaction on, the net flux from the gas into the precursor state, divided by $n$, is $k_1 - k_{-1}\sigma/n = k_1(1-x)$. The flux into the product, divided by $n$, is $k_2\sigma/n = Kk_2x$. Equation \eqref{balance} becomes
\begin{equation}
K\frac{dx}{dt} = k_1(1-x) - Kk_2\,x .
\label{xbalance}
\end{equation}
Consider now, for an arbitrary trial value of $x$, the function
\begin{equation}
\Phi(x,\beta) = k_1(1-x)^2 + Kk_2\,x^2 .
\label{phi}
\end{equation}
Its derivative with respect to $x$ is
\begin{equation}
\frac{\partial\Phi}{\partial x} = -2\left[k_1(1-x) - Kk_2\,x\right],
\end{equation}
which is $-2$ times the right side of \eqref{xbalance}. The steady state $x^*$ is therefore a stationary point of $\Phi$. The second derivative, $2(k_1+Kk_2)$, is positive, so $x^*$ is the single minimum.

The value at the minimum is the apparent rate constant. In the steady state both fluxes equal $k$ when divided by $n$:
\begin{equation}
k_1(1-x^*) = Kk_2\,x^* = k .
\label{equalflux}
\end{equation}
Inserting this in \eqref{phi} gives
\begin{equation}
\Phi(x^*,\beta) = (1-x^*)\,k + x^*k = k ,
\qquad\text{so}\qquad
k(\beta) = \min_x \Phi(x,\beta).
\label{min}
\end{equation}

Now let the temperature change. The minimum value changes because the coefficients in $\Phi$ change and because $x^*$ moves:
\begin{equation}
\frac{dk}{d\beta}
= \left.\frac{\partial\Phi}{\partial\beta}\right|_{x=x^*}
+ \left.\frac{\partial\Phi}{\partial x}\right|_{x=x^*}\frac{dx^*}{d\beta}.
\end{equation}
The second term vanishes, since $x^*$ is a stationary point. For the first term, the coefficient $k_1$ has activation energy $E_1$, and the coefficient $Kk_2 = k_1k_2/k_{-1}$ has activation energy $E_1-E_{-1}+E_2$. Hence
\begin{equation}
kE_a = E_1\,k_1(1-x^*)^2 + (E_1-E_{-1}+E_2)\,Kk_2\,x^{*2}.
\end{equation}
With \eqref{equalflux} one factor $k$ can be taken out of each term and cancelled:
\begin{equation}
E_a = (1-x^*)\,E_1 + x^*\,(E_1-E_{-1}+E_2).
\label{mean}
\end{equation}
It remains to identify the weight. The first equality in \eqref{equalflux} gives
\begin{equation}
x^* = \frac{k_1}{k_1+Kk_2} = \frac{k_{-1}}{k_{-1}+k_2} = f ,
\end{equation}
and \eqref{mean} becomes \eqref{result}.

This route supplies two further facts. First, $E_a$ is a weighted mean of $E_1$ and $E_1-E_{-1}+E_2$, and so lies between them. Second, every trial value of $x$ gives an upper bound on $k$. The choices $x=0$ and $x=1$ give
\begin{equation}
k \le k_1, \qquad k \le Kk_2 .
\end{equation}

\subsection{What each route assumes}

Both routes use the linear balance \eqref{balance}, a decayed transient, constant gas density, and positive rate constants $k_1$ and $k_2$ that are differentiable in temperature. Neither requires the activation energies to be constant, and neither assumes that the precursor is in equilibrium with the gas.

The first route needs the explicit solution for $\sigma$ and the differentiation of a sum of two exit rates. It makes no use of the ratio $K$. It also covers the case in which $k_{-1}$ is identically zero: then $k=k_1$ and $E_a=E_1$, with the product $k_{-1}E_{-1}$ in \eqref{sumder} read as $-dk_{-1}/d\beta = 0$.

The second route needs $k_{-1}>0$, because it divides by $k_{-1}$ to form $K$. It needs the steady state to be the stationary point of $\Phi$, which follows here from the linearity of both fluxes in $x$. It also needs $x^*$ to be differentiable in $\beta$, which follows from the differentiability of the rate constants. In exchange, the response of the precursor density to temperature drops out.

Neither route uses detailed balance. That premise enters when $E_1-E_{-1}$ is given a thermodynamic meaning.

A common temperature of gas and surface is not needed for \eqref{result} either, provided that $\beta$ denotes the temperature that is varied. Suppose that the gas temperature is fixed, the precursor is thermalised to the surface, and $k_1$ does not depend on the surface temperature. Then $E_1=0$ with respect to the surface temperature, and $E_a = f(E_2-E_{-1})$. This is negative whenever $E_2<E_{-1}$.

\subsection{Pre-equilibrium and the sign of $E_a$}

Return to one common temperature. With reaction switched off, detailed balance requires $\sigma = Kn$ at equilibrium. For an ideal gas and a dilute precursor layer, equality of the chemical potentials gives
\begin{equation}
K = \frac{q_p/A}{q_g/V},
\end{equation}
where $q_p$ and $q_g$ are the partition functions of one molecule on the area $A$ and in the volume $V$, with a common zero of energy. The mean energy of a molecule is $-\partial\ln q/\partial\beta$ at fixed $A$ or $V$. Therefore
\begin{equation}
E_1 - E_{-1} = -\frac{d\ln K}{d\beta} = U_p - U_g = \Delta U_1 .
\label{dU}
\end{equation}
The quantity is an internal energy, because $K$ is a ratio of concentrations.

Let $k_2$ be reduced by a temperature-independent factor that tends to zero. This leaves $E_2$ unchanged and drives $f$ to 1. Equation \eqref{result} then has the pre-equilibrium limit
\begin{equation}
E_a \to \Delta U_1 + E_2 \qquad (f\to1).
\label{pre}
\end{equation}
It is negative when $E_2 < -\Delta U_1$: the activation energy of the second step is then smaller than the energy released in forming the intermediate.

For general $f$ and $E_1\ge 0$, equation \eqref{result} gives a negative $E_a$ if and only if
\begin{equation}
E_{-1} > E_2
\qquad\text{and}\qquad
f > \frac{E_1}{E_{-1}-E_2}.
\label{sign}
\end{equation}
Because $f<1$, this requires $E_1 < E_{-1}-E_2$, which is the same as $\Delta U_1+E_2<0$. A negative pre-equilibrium value is thus necessary for a negative $E_a$, and it becomes sufficient once $f$ exceeds the threshold in \eqref{sign}.

If all three $E_i$ are constant, \eqref{result} and \eqref{df} give
\begin{equation}
\frac{d^2\ln k}{d\beta^2} = -\frac{dE_a}{d\beta} = -f(1-f)\,(E_2-E_{-1})^2 \le 0 .
\end{equation}
The plot of $\ln k$ against $\beta$ is then concave, and $E_a$ does not increase when the temperature rises.

\subsection{A model precursor on a semiconductor surface}

Consider a model molecule of assumed mass $m$ = 32 amu. Of the molecules that strike the surface, a temperature-independent fraction $\alpha$ is trapped. The flux of a Maxwellian gas onto a wall gives
\begin{equation}
k_1 = \frac{\alpha}{\sqrt{2\pi m\beta}},
\qquad
E_1 = \frac{1}{2\beta} = \tfrac12 k_BT .
\end{equation}
The precursor moves freely along the surface and vibrates against it as a classical harmonic oscillator of frequency $\nu$, at the bottom of a well of depth $\varepsilon_b$. Its internal motions are taken to be those of the gas molecule. With the thermal wavelength $\Lambda = h\sqrt{\beta/(2\pi m)}$, the partition functions give
\begin{equation}
K = \Lambda\,\frac{e^{\beta\varepsilon_b}}{\beta h\nu}
= \frac{e^{\beta\varepsilon_b}}{\nu\sqrt{2\pi m\beta}},
\qquad
\Delta U_1 = \tfrac12k_BT - \varepsilon_b .
\end{equation}
The term $\tfrac12k_BT$ agrees with a count of classical energies: the gas molecule has $\tfrac32k_BT$ of translation, and the precursor has $k_BT$ of translation and $k_BT$ of vibration.

Detailed balance fixes the return rate, and the reaction step is given a constant prefactor $\nu_2$ and a barrier $\varepsilon_2$:
\begin{equation}
k_{-1} = \frac{k_1}{K} = \alpha\nu\,e^{-\beta\varepsilon_b},
\qquad
k_2 = \nu_2\,e^{-\beta\varepsilon_2}.
\end{equation}
Thus $E_{-1}=\varepsilon_b$ and $E_2=\varepsilon_2$. With $\Delta = \varepsilon_b-\varepsilon_2$, the depth of the second barrier top below the bottom of the gas continuum, \eqref{result} reads
\begin{equation}
E_a = \tfrac12k_BT - f\Delta .
\label{model}
\end{equation}
In pre-equilibrium $E_a$ is negative when $\Delta>\tfrac12k_BT$. In this model it is therefore not sufficient that the second barrier lies below the gas level: it must lie below it by more than $\tfrac12k_BT$.

The assumed parameters are $\alpha$ = 0.8, $\nu$ = 10¹³ s$^{-1}$, $\nu_2$ = 10¹¹ s$^{-1}$, $\varepsilon_b$ = 0.4 eV and $\varepsilon_2$ = 0.25 eV. They give $\Delta$ = 150 meV. At 300 K the transient in \eqref{balance} decays with the time constant $1/(k_{-1}+k_2)$ = 128 ns. The steady-state values are:

\begin{center}
\begin{tabular}{rrrrrr}
$T$ (K) & $k_1$ (m/s) & $f$ & $k$ (m/s) & $E_a$ (meV) & $\Delta U_1+E_2$ (meV)\\
\hline
300 & 89.1 & 0.195 & 71.8 & −16.3 & −137\\
500 & 115 & 0.711 & 33.2 & −85.1 & −128\\
800 & 146 & 0.901 & 14.4 & −101 & −116
\end{tabular}
\end{center}

Down the table the arrival coefficient $k_1$ rises, yet $k$ falls, because a growing share of the trapped molecules returns to the gas. The activation energy is negative in every row and approaches the pre-equilibrium value as $f$ grows.

The apparent rate constant has a maximum where $E_a=0$. With $y=\beta\Delta$ and $g=\nu_2/(\alpha\nu)$, one has $f = 1/(1+ge^{y})$, and \eqref{model} gives the condition
\begin{equation}
2y = 1 + g\,e^{y}.
\label{zero}
\end{equation}
At such a point $f=1/(2y)$, and the second derivative is
\begin{equation}
\frac{d^2\ln k}{dy^2} = \frac{1}{2y^2} - f(1-f) = \frac{3-2y}{4y^2}.
\end{equation}
It is negative for $y>\tfrac32$, that is, below the temperature $2\Delta/(3k_B)$ = 1160 K. In that range every zero of $E_a$ is a maximum of $k$, and two maxima would need a minimum between them, so there is at most one zero. Equation \eqref{zero} has the root $y$ = 6.94, which corresponds to $T$ = 251 K. Below this temperature $k$ rises on heating. Above it, up to the stated bound, $k$ falls.

\subsection{Dependence on the reference quantity}

The sign of an apparent activation energy depends on the quantity whose logarithm is plotted. The reaction probability per collision is $S = \alpha k_2/(k_{-1}+k_2) = \alpha(1-f)$. Its activation energy in the model is
\begin{equation}
-\frac{d\ln S}{d\beta} = E_a - \tfrac12k_BT = -f\Delta ,
\end{equation}
which is negative at every temperature when $\Delta>0$, even where $k$ still rises on heating.

If the rate is referred to the pressure $p=n/\beta$ of the ideal gas, then $r=k_p\,p$ with $k_p=\beta k$, and
\begin{equation}
-\frac{d\ln k_p}{d\beta} = E_a - k_BT .
\end{equation}
In pre-equilibrium this equals $\Delta H_1 + E_2$, where $\Delta H_1=\Delta U_1-k_BT$. Here the enthalpy of a gas molecule is $U_g+k_BT$, and that of the precursor is by convention $U_p$. An activation energy found at constant pressure must therefore be raised by $k_BT$ before it is compared with \eqref{result}.